# Oxide-trap depth from the gate dependence of capture and emission times: a program that tests the result

```python
"""
Capture/emission time ratio of an insulator trap and the depth inferred from it.

Result under test:
    tau_c/tau_e = (1/2) exp[(E_T - E_F)/kT]
    s = -(kT/e) d ln(tau_c/tau_e)/dV = 1 - c (1 - x/t)
    x/t = 1 - (1 - s)/c
tau_c: mean empty time; tau_e: mean filled time; E_T: trap level;
E_F = 0: Fermi level of the grounded channel; V: gate voltage from flat band;
x: trap depth from the channel; t: insulator thickness;
c = (e dn/dV)/(eps/t): gate capacitance over insulator capacitance;
n: channel electron density; u: channel potential.
Energies are in eV, potentials in V, lengths in m unless printed otherwise.
The rates come from quadrature and the potential from a Poisson grid, so
neither uses the result under test.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, m_e = sc.e, sc.hbar, sc.m_e
T = 300.0
kT = sc.k * T / e
t, x = 10e-9, 2e-9
eps_r = 4.0
eps = eps_r * sc.epsilon_0
C_ins = eps / t
mass_channel, mass_barrier = 0.5, 0.5
edge0 = 0.30          # channel band edge above E_F at u = 0
level0 = 0.65         # trap level above E_F at u = 0 and zero field
barrier = 3.0         # insulator barrier above the channel band edge
lam0 = 0.5            # relaxation (reorganization) energy
attempt = 1e13        # rate prefactor, 1/s
dos = mass_channel * m_e / (np.pi * hbar**2) * e   # per eV per m^2, both spins

# Poisson grid between channel (node 0) and gate (last node)
cells = 100
h = t / cells
trap_node, sheet_node = 20, 60
assert abs(trap_node * h - x) < 1e-18
lap = (2 * np.eye(cells - 1) - np.eye(cells - 1, k=1)
       - np.eye(cells - 1, k=-1))
lap_inv = np.linalg.inv(lap)


def density(u):
    return dos * kT * np.logaddexp(0.0, (u - edge0) / kT)


def potential(V, u, sheet):
    rhs = np.zeros(cells - 1)
    rhs[0] += u
    rhs[-1] += V
    rhs[sheet_node - 1] += sheet * h / eps
    return np.concatenate(([u], lap_inv @ rhs, [V]))


def electrostatics(V, sheet=0.0):
    """Channel potential, density and potential at the trap."""
    def gauss(u):
        p = potential(V, u, sheet)
        return (eps * (p[1] - p[0]) / h - e * density(u)) / C_ins
    u = brentq(gauss, -2.0, 4.0, xtol=1e-14, rtol=1e-14)
    return u, density(u), potential(V, u, sheet)[trap_node]


def marcus(delta, lam):
    return np.exp(-(lam + delta)**2 / (4 * lam * kT))


gl_node, gl_weight = np.polynomial.legendre.leggauss(16)
z_frac, z_weight = 0.5 * (gl_node + 1), 0.5 * gl_weight


def channel_rates(u, phi_trap, lam=lam0, phi_b=barrier):
    """Capture rate into one spin state and emission rate, in 1/s."""
    edge = edge0 - u
    E = edge + np.linspace(0.0, 2.0, 2001)
    top = edge + phi_b - (phi_trap - u) * z_frac
    gap = np.maximum(top[None, :] - E[:, None], 0.0)
    kappa = np.sqrt(2 * mass_barrier * m_e * e * gap) / hbar
    tunnel = np.exp(-2 * x * (kappa @ z_weight))
    E_T = level0 - phi_trap
    cap = trapezoid(tunnel * expit(-E / kT) * marcus(E_T - E, lam), E)
    emi = trapezoid(tunnel * expit(E / kT) * marcus(E - E_T, lam), E)
    return attempt * cap / kT, attempt * emi / kT


def times(V, sheet=0.0, **kw):
    u, n, phi = electrostatics(V, sheet)
    k_c, k_e = channel_rates(u, phi, **kw)
    return 1 / (2 * k_c), 1 / k_e


def log_ratio(V, sheet=0.0, **kw):
    tc, te = times(V, sheet, **kw)
    return np.log(tc / te)


def slopes(V, sheet=0.0, d=1e-4):
    """s and c from central differences of rates and channel charge."""
    s = -kT * (log_ratio(V + d, sheet) - log_ratio(V - d, sheet)) / (2 * d)
    dn = electrostatics(V + d, sheet)[1] - electrostatics(V - d, sheet)[1]
    return s, e * dn / (2 * d) / C_ins


def depth(s, c):
    return t * (1 - (1 - s) / c)


print(f"temperature {T:.0f} K; thermal voltage {kT*1e3:.3f} mV")
print(f"thickness {t*1e9:.1f} nm; true depth {x*1e9:.1f} nm")
print(f"relative permittivity {eps_r:.1f}; C_ins {C_ins*1e3:.3f} mF/m^2")
print(f"channel mass {mass_channel} m_e; barrier mass {mass_barrier} m_e")
print(f"band edge {edge0:.2f} eV; trap level {level0:.2f} eV (zero field)")
print(f"barrier {barrier:.1f} eV; relaxation energy {lam0:.1f} eV")
print(f"rate prefactor {attempt:.0e} 1/s")
print(f"density of states {dos*1e-18:.3f} per eV nm^2")

# Channel density: closed form against the Fermi integral
for u in (0.1, 0.3, 0.4):
    direct = dos * quad(lambda E: expit(-E / kT), edge0 - u,
                        edge0 - u + 1.5, epsabs=1e-14, epsrel=1e-10)[0]
    assert abs(direct / density(u) - 1) < 1e-7

# Time ratio, potential and stationary occupation
print("V[V]  u[V]  n[1e16/m^2]  E_T-E_F[meV]  tau_c[s]  tau_e[s]  ratio")
for V in (1.0, 1.5, 2.0, 2.5, 3.0):
    u, n, phi = electrostatics(V)
    assert abs(phi - (u + x / t * (V - u))) < 1e-10
    k_c, k_e = channel_rates(u, phi)
    tc, te = times(V)
    E_T = level0 - phi
    assert abs(np.log(tc / te) - (E_T / kT - np.log(2))) < 1e-8
    # three-state master equation: empty, spin up, spin down
    gen = np.array([[-2 * k_c, k_e, k_e], [k_c, -k_e, 0], [k_c, 0, -k_e]])
    gen /= max(k_c, k_e)
    system = np.vstack((gen, np.ones(3)))
    p = np.linalg.lstsq(system, np.array([0, 0, 0, 1.0]), rcond=None)[0]
    w = np.exp(-E_T / kT)
    assert np.allclose(p, np.array([1, w, w]) / (1 + 2 * w), atol=1e-8)
    assert abs(p[1] + p[2] - te / (tc + te)) < 1e-8
    print(f"{V:.1f}  {u:.4f}  {n*1e-16:.3f}  {E_T*1e3:.2f}  "
          f"{tc:.4g}  {te:.4g}  {tc/te:.4g}")

# Depth from the slope, from below threshold upwards
print("V[V]  c  s  simple depth s*t [nm]  corrected depth [nm]")
for V in (0.1, 0.3, 0.5, 1.0, 2.0, 3.0):
    s, c = slopes(V)
    u = electrostatics(V)[0]
    C_q = e * dos * expit((u - edge0) / kT)
    assert abs(c - C_q / (C_ins + C_q)) < 1e-5
    assert abs(s - (1 - C_q / (C_ins + C_q) * (1 - x / t))) < 1e-5
    assert abs(depth(s, c) - x) < 1e-3 * 1e-9
    assert abs((s * t - x) - (1 - c) * (t - x)) < 1e-3 * 1e-9
    print(f"{V:.1f}  {c:.5f}  {s:.5f}  {s*t*1e9:.3f}  "
          f"{depth(s, c)*1e9:.3f}")

V0 = 2.0
s0, c0 = slopes(V0)
u0 = electrostatics(V0)[0]
C_q0 = e * dos * expit((u0 - edge0) / kT)
print(f"at {V0:.1f} V: quantum capacitance {C_q0*1e3:.2f} mF/m^2")
print(f"at {V0:.1f} V: d ln(ratio)/dV {-s0/kT:.4f} 1/V")
d = 1e-4
tp, tm = times(V0 + d), times(V0 - d)
slope_c = np.log(tp[0] / tm[0]) / (2 * d)
slope_e = np.log(tp[1] / tm[1]) / (2 * d)
print(f"separate slopes: ln tau_c {slope_c:.3f}, ln tau_e {slope_e:.3f} 1/V")

# Relaxation energy and barrier change the times, not their ratio
base = times(V0)
for label, kw in (("relaxation energy 0.8 eV", dict(lam=0.8)),
                  ("barrier 3.5 eV", dict(phi_b=3.5))):
    other = times(V0, **kw)
    assert other[0] / base[0] > 2
    assert abs(np.log(other[0] / other[1] * base[1] / base[0])) < 1e-8
    print(f"{label}: tau_c {other[0]:.4g} s, tau_e {other[1]:.4g} s, "
          f"ratio {other[0]/other[1]:.4g}")

# Fixed sheet charge: offset changes, inferred depth does not
sheet = e * 1e16
s1, c1 = slopes(V0, sheet)
shift = log_ratio(V0, sheet) - log_ratio(V0)
assert abs(shift) > 0.1 and abs(depth(s1, c1) - x) < 1e-12
print(f"fixed sheet {sheet/e*1e-16:.1f}e16 charges/m^2 at "
      f"{sheet_node*h*1e9:.1f} nm: ln(ratio) shift {shift:.3f}")
print(f"with sheet: s {s1:.5f}, c {c1:.5f}, "
      f"depth {depth(s1, c1)*1e9:.3f} nm")


# Exchange with the gate alone: Fermi level at -V, flat metal band
def gate_log_ratio(V):
    E_T = level0 - electrostatics(V)[2]
    E = -V + np.linspace(-3.0, 4.0, 7001)
    cap = trapezoid(expit(-(E + V) / kT) * marcus(E_T - E, lam0), E)
    emi = trapezoid(expit((E + V) / kT) * marcus(E - E_T, lam0), E)
    return np.log(emi / (2 * cap))


gate_slope = (gate_log_ratio(V0 + d) - gate_log_ratio(V0 - d)) / (2 * d)
assert gate_slope > 0
assert abs(kT * gate_slope - c0 * (1 - x / t)) < 1e-5
print(f"gate exchange: d ln(ratio)/dV {gate_slope:+.4f} 1/V")

# Absolute trap level from the voltage of equal times
V_eq = brentq(log_ratio, 1.0, 3.0, xtol=1e-11)
phi_eq = electrostatics(V_eq)[2]
level_found = phi_eq + kT * np.log(2)
assert abs(level_found - level0) < 1e-8
print(f"equal times at V {V_eq:.4f} V; trap potential {phi_eq:.4f} V")
print(f"kT ln2 {kT*np.log(2)*1e3:.2f} meV; level found {level_found:.4f} eV")

# Finite telegraph records: exponential dwells, regression, inferred depth
rng = np.random.default_rng(12345)
volts = np.linspace(1.8, 2.2, 9)
N, repeats = 400, 1000
logs = np.empty((repeats, len(volts)))
for j, V in enumerate(volts):
    tc, te = times(V)
    empty = rng.exponential(tc, (repeats, N)).mean(axis=1)
    filled = rng.exponential(te, (repeats, N)).mean(axis=1)
    logs[:, j] = np.log(empty / filled)
dv = volts - volts.mean()
s_fit = -kT * (logs @ dv) / (dv @ dv)
x_fit = depth(s_fit, c0)
sigma_s = kT * np.sqrt(2 / N) / np.sqrt(dv @ dv)
sigma_x = t * sigma_s / c0
assert abs(x_fit.std(ddof=1) / sigma_x - 1) < 0.12   # sampling error ~2 %
assert abs(x_fit.mean() - x) < 0.01e-9              # sampling + curvature
print(f"records: {len(volts)} voltages {volts[0]:.1f}-{volts[-1]:.1f} V, "
      f"{N} dwells of each kind")
print(f"sum of squared voltage offsets {dv@dv:.3f} V^2")
print(f"predicted errors: s {sigma_s:.5f}, depth {sigma_x*1e9:.4f} nm")
print(f"first record: s {s_fit[0]:.5f}, depth {x_fit[0]*1e9:.3f} nm")
print(f"{repeats} records: mean depth {x_fit.mean()*1e9:.4f} nm, "
      f"spread {x_fit.std(ddof=1)*1e9:.4f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
temperature 300 K; thermal voltage 25.852 mV
thickness 10.0 nm; true depth 2.0 nm
relative permittivity 4.0; C_ins 3.542 mF/m^2
channel mass 0.5 m_e; barrier mass 0.5 m_e
band edge 0.30 eV; trap level 0.65 eV (zero field)
barrier 3.0 eV; relaxation energy 0.5 eV
rate prefactor 1e+13 1/s
density of states 2.089 per eV nm^2
V[V]  u[V]  n[1e16/m^2]  E_T-E_F[meV]  tau_c[s]  tau_e[s]  ratio
1.0  0.2726  1.608  231.90  35.17  0.008943  3933
1.5  0.2885  2.678  119.16  1.854  0.03693  50.21
2.0  0.3001  3.758  9.89  0.1585  0.2162  0.7329
2.5  0.3096  4.842  -97.71  0.0207  1.813  0.01142
3.0  0.3179  5.929  -204.32  0.004051  21.93  0.0001848
V[V]  c  s  simple depth s*t [nm]  corrected depth [nm]
0.1  0.03813  0.96950  9.695  2.000
0.3  0.76583  0.38734  3.873  2.000
0.5  0.90413  0.27669  2.767  2.000
1.0  0.96053  0.23158  2.316  2.000
2.0  0.97933  0.21654  2.165  2.000
3.0  0.98437  0.21251  2.125  2.000
at 2.0 V: quantum capacitance 167.78 mF/m^2
at 2.0 V: d ln(ratio)/dV -8.3761 1/V
separate slopes: ln tau_c -4.485, ln tau_e 3.891 1/V
relaxation energy 0.8 eV: tau_c 2.763 s, tau_e 3.77 s, ratio 0.7329
barrier 3.5 eV: tau_c 1.279 s, tau_e 1.745 s, ratio 0.7329
fixed sheet 1.0e16 charges/m^2 at 6.0 nm: ln(ratio) shift -1.512
with sheet: s 0.21548, c 0.98065, depth 2.000 nm
gate exchange: d ln(ratio)/dV +30.3057 1/V
equal times at V 1.9629 V; trap potential 0.6321 V
kT ln2 17.92 meV; level found 0.6500 eV
records: 9 voltages 1.8-2.2 V, 400 dwells of each kind
sum of squared voltage offsets 0.150 V^2
predicted errors: s 0.00472, depth 0.0482 nm
first record: s 0.22138, depth 2.049 nm
1000 records: mean depth 1.9987 nm, spread 0.0480 nm
ALL CHECKS PASSED
```
